# LO–TO degeneracy, linear LO slope and Fröhlich coupling: from one polar layer to an N-layer hBN stack

I want the long-wavelength optical phonons of a polar monolayer, their coupling to an electron in the layer, and the way the LO slope builds up with layer number towards the bulk LO–TO splitting.

## Premises and conventions

I use Gaussian units, with $e>0$ the elementary charge. For numbers I set $e^2=\alpha_{\rm fs}\hbar c$, where $\alpha_{\rm fs}$ is the fine-structure constant.

1. The layer is a flat honeycomb crystal with two ions per cell of area $A$. It has a threefold axis and a mirror plane containing that axis.
2. The coordinate is the in-plane displacement $\mathbf u$ of the cation relative to the anion. The reduced mass is $M=m_1m_2/(m_1+m_2)$.
3. The wavelength is long compared with the lattice constant. I drop mixing with acoustic motion and the $q$-dependence of the short-range forces.
4. The electrons follow the ions adiabatically and carry no free charge. They respond to an in-plane field only.
5. Retardation is dropped, so $\mathbf E=-\nabla\phi$.

For each cell I write the energy function
$$F=\tfrac12 M\omega_{TO}^2u^2-Z^*e\,\mathbf u\cdot\mathbf E-\tfrac12A\chi E^2 .$$

Scalar coefficients suffice here. An in-plane tensor $T$ allowed by symmetry equals each of its versions rotated by 120° and 240°, hence also the average of the three. For a symmetric $T$ that average is $\tfrac12(T_{xx}+T_{yy})$ times the unit matrix. An antisymmetric part would change sign under the mirror, so it vanishes. This covers the force constant, the Born charge $Z^*$ and the sheet polarisability $\chi$.

Differentiating $F$ gives the equation of motion and the dipole moment per area:
$$M\ddot{\mathbf u}=-M\omega_{TO}^2\mathbf u+Z^*e\,\mathbf E,\qquad
\mathbf P=\frac{Z^*e}{A}\mathbf u+\chi\mathbf E. \tag{1}$$

## Field of a polarisation wave

Let $\mathbf P\propto e^{iqx}$ with $q>0$, in the plane $z=0$. The bound charge per area is $\sigma=-\nabla\cdot\mathbf P=-iqP_x$.

**Transverse wave.** Here $P_x=0$, so $\sigma=0$ and $\mathbf E=0$. Equation (1) then gives the frequency $\omega_{TO}$, which justifies the name of the constant.

**Longitudinal wave.** Outside the plane $\nabla^2\phi=0$, and the decaying solution is $\phi=\phi_0e^{iqx}e^{-q|z|}$. With dielectric constants $\epsilon_1$ above and $\epsilon_2$ below, the jump of the normal displacement field is $4\pi\sigma$:
$$(\epsilon_1+\epsilon_2)\,q\,\phi_0=4\pi\sigma
\quad\Rightarrow\quad
\phi_0=\frac{2\pi\sigma}{\epsilon_{env}\,q},\qquad \epsilon_{env}=\frac{\epsilon_1+\epsilon_2}{2}. \tag{2}$$

The in-plane field is therefore
$$E_x=-iq\phi_0=-iq\,\frac{2\pi(-iqP_x)}{\epsilon_{env}q}=-\frac{2\pi q}{\epsilon_{env}}P_x . \tag{3}$$

The factor $q$ is the two-dimensional feature: the depolarising field dies out as the wavelength grows. I insert $P_x$ from (1) and collect the terms in $E_x$:
$$E_x\left(\epsilon_{env}+2\pi\chi q\right)=-2\pi q\,\frac{Z^*e}{A}u_x .$$

With $r_{eff}=2\pi\chi$, which is a length,
$$E_x=-\frac{2\pi q}{\epsilon_{env}+r_{eff}q}\,\frac{Z^*e}{A}\,u_x. \tag{4}$$

## Monolayer dispersion

I put (4) into the equation of motion with $u_x\propto e^{-i\omega t}$ and divide by $-Mu_x$:
$$\boxed{\;\omega_{LO}^2=\omega_{TO}^2+\frac{S\,q}{\epsilon_{env}+r_{eff}q},\qquad S=\frac{2\pi(Z^*e)^2}{MA}\;} \tag{5}$$

At $q=0$ the two modes are degenerate. Differentiating the square root at $q=0$ gives the initial slope:
$$\omega_{LO}=\omega_{TO}+v\,q+O(q^2),\qquad v=\frac{S}{2\epsilon_{env}\,\omega_{TO}}. \tag{6}$$

The polarisability $r_{eff}$ drops out of $v$, because it enters (5) first at order $q^2$. For a general direction $q$ stands for $|\mathbf q|$, so the LO surface leaves the degenerate point as a cone.

## Fröhlich coupling of the monolayer

I take a periodic area of $N_c$ cells and write the longitudinal displacement as
$$\mathbf u(\mathbf r)=\sum_{\mathbf q}\mathbf e_{\mathbf q}Q_{\mathbf q}e^{i\mathbf q\cdot\mathbf r},\qquad \mathbf e_{\mathbf q}=i\mathbf q/q .$$

Since $\mathbf e_{\mathbf q}^*=\mathbf e_{-\mathbf q}$, the displacement is real when $Q_{\mathbf q}^*=Q_{-\mathbf q}$.

The pair $\pm\mathbf q$ has kinetic energy $N_cM|\dot Q_{\mathbf q}|^2$. The real and imaginary parts of $Q_{\mathbf q}$ are thus two oscillators of mass $2N_cM$, each with ground-state variance $\hbar/(4N_cM\omega)$. Their sum is
$$\langle|Q_{\mathbf q}|^2\rangle=\frac{\hbar}{2N_cM\omega},\qquad
Q_{\mathbf q}=\sqrt{\frac{\hbar}{2N_cM\omega}}\,\bigl(a_{\mathbf q}+a^\dagger_{-\mathbf q}\bigr), \tag{7}$$
with $\omega=\omega_{LO}(q)$.

The ionic charge of this wave is
$$\sigma_{ion}=-i\mathbf q\cdot\frac{Z^*e}{A}\mathbf e_{\mathbf q}Q_{\mathbf q}=\frac{Z^*e}{A}\,q\,Q_{\mathbf q}.$$

Equation (4) is the field of the potential $2\pi\sigma_{ion}/[q(\epsilon_{env}+r_{eff}q)]$, so
$$\phi_{\mathbf q}=\frac{2\pi Z^*e}{A}\,\frac{Q_{\mathbf q}}{\epsilon_{env}+r_{eff}q}. \tag{8}$$

The $q$ of the charge has cancelled the $1/q$ of the sheet potential. An electron in the plane has energy $-e\phi$, hence
$$H_{ep}=-\frac{1}{\sqrt{N_c}}\sum_{\mathbf q}g(q)\,e^{i\mathbf q\cdot\mathbf r}\bigl(a_{\mathbf q}+a^\dagger_{-\mathbf q}\bigr),$$
$$\boxed{\;g(q)=\frac{2\pi Z^*e^2}{A}\sqrt{\frac{\hbar}{2M\omega_{LO}(q)}}\;\frac{1}{\epsilon_{env}+r_{eff}q}\;} \tag{9}$$

With $N_c^{-1/2}$ kept outside, $g$ is an energy, and it is finite as $q\to0$. Squaring (9) at $q\to0$ and using $S$ and $v$ gives
$$g(0)^2=\frac{2\pi e^2\hbar\,v}{A\,\epsilon_{env}}. \tag{10}$$

The slope and the coupling are therefore two readings of the same Born charge.

## N layers

Now I stack $N$ identical layers at $z_j=jd$, $j=1,\dots,N$, in vacuum. I add two premises: the layers interact through the electric field only, and all have the same $M,\omega_{TO},Z^*,\chi$.

By (2) with $\epsilon_{env}=1$, the potential of layer $j$ at layer $i$ carries the factor $e^{-qd|i-j|}$. Put $x=qd$ and $K_{ij}=e^{-x|i-j|}$. Equation (3) becomes
$$E_i=-2\pi q\sum_jK_{ij}P_j,\qquad P_j=\frac{Z^*e}{A}u_j+\chi E_j ,$$
and in matrix form
$$(1+r_{eff}q\,K)E=-2\pi q\,\frac{Z^*e}{A}\,K\,u. \tag{11}$$

$K$ is real and symmetric. It is also positive definite, because
$$e^{-x|m|}=\frac1\pi\int_{-\infty}^{\infty}\frac{x\,e^{ikm}}{x^2+k^2}\,dk$$
turns $\sum_{ij}v_iK_{ij}v_j$ into an integral of $|\sum_jv_je^{ikj}|^2$ with a positive weight. Along an eigenvector with eigenvalue $\lambda$, (11) and the equation of motion give
$$\omega^2=\omega_{TO}^2+\frac{S\,q\,\lambda}{1+r_{eff}\,q\,\lambda}. \tag{12}$$

The right side rises with $\lambda$, so the highest LO branch belongs to the largest eigenvalue $\lambda_N$.

### Slope proportional to N

At fixed $N$ and $q\to0$, every $K_{ij}\to1$. The matrix of ones has the eigenvalue $N$ once, with eigenvector $(1,\dots,1)/\sqrt N$, and otherwise zeros. Thus $\lambda_N\to N$ and
$$\omega_{LO}^{(N)}=\omega_{TO}+N\,\frac{S}{2\omega_{TO}}\,q+o(q). \tag{13}$$

### The largest eigenvalue at any q

I try $v_j=\cos[\theta(j-\tfrac{N+1}{2})]$ and define $w_m=\sum_{j=1}^Ne^{-x|m-j|}v_j$ for $m=0,\dots,N+1$. For $1\le m\le N$ the exponentials obey
$$w_{m+1}+w_{m-1}-2\cosh x\;w_m=-2\sinh x\;v_m ,$$
because the $j\neq m$ terms cancel and the $j=m$ term leaves $2e^{-x}-2\cosh x=-2\sinh x$. At the ends, $w_0=e^{-x}w_1$ and $w_{N+1}=e^{-x}w_N$.

The cosine satisfies $v_{m+1}+v_{m-1}=2\cos\theta\,v_m$. So $\lambda v_m$ obeys the same recursion and end conditions if
$$\lambda=\frac{\sinh x}{\cosh x-\cos\theta},\qquad
\cos\frac{(N+1)\theta}{2}=e^{-x}\cos\frac{(N-1)\theta}{2}. \tag{14}$$

The difference $w_m-\lambda v_m$ then solves the homogeneous recursion and has the form $ae^{xm}+be^{-xm}$. The condition at $m=0$ forces $b=0$, and the one at $m=N+1$ forces $a=0$. Hence $Kv=\lambda v$.

The left side of the $\theta$ condition minus the right side is $1-e^{-x}>0$ at $\theta=0$ and negative at $\theta=\pi/(N+1)$. A root lies between. For it $|\theta(j-\frac{N+1}{2})|<\pi/2$, so all $v_j>0$. By the Perron–Frobenius theorem for matrices with positive entries, a positive eigenvector belongs to the largest eigenvalue. So this root gives $\lambda_N$.

### Bulk limit

At fixed $q$ and $N\to\infty$, the bound $0<\theta<\pi/(N+1)$ sends $\theta\to0$, and
$$\lambda_N\to\frac{\sinh x}{\cosh x-1}=\coth\frac{qd}{2}. \tag{15}$$

This equals the sum $\sum_{m=-\infty}^{\infty}e^{-x|m|}$ of the factors from all layers of an infinite stack. The approach is from below, since the largest eigenvalue does not exceed the largest row sum of $K$, and each finite row sum is smaller than the infinite one. It is also monotonic: padding the eigenvector with a zero for one more layer gives a trial vector with the old Rayleigh quotient, so $\lambda_{N+1}\ge\lambda_N$.

Now I let $q\to0$, where $q\coth(qd/2)\to2/d$. Equation (12) becomes
$$\boxed{\;\omega_{LO,bulk}^2-\omega_{TO}^2=\frac{2S}{d+2r_{eff}}=\frac{4\pi(Z^*e)^2}{M\,A\,d\,\epsilon_\infty},\qquad \epsilon_\infty=1+\frac{2r_{eff}}{d}\;} \tag{16}$$

A direct bulk argument confirms it. For a longitudinal wave in a medium without free charge, $E=-4\pi P/d$, where $P/d$ is the dipole moment per volume. With (1) this is $E\,(1+4\pi\chi/d)=-4\pi Z^*e\,u/(Ad)$, and the equation of motion returns (16).

The order of limits matters. With $q\to0$ first, the splitting vanishes for every finite $N$. With $N\to\infty$ first, it tends to the bulk value.

### Coupling in the stack

With a normalised eigenvector and $u_j=v_jQ$, the kinetic energy per column of cells is $\tfrac12M\dot Q^2$, so (7) holds unchanged. The potential at layer $m$ replaces (8) by
$$\phi_m=\frac{2\pi Z^*e}{A}\,\frac{\lambda_Nv_m}{1+r_{eff}q\lambda_N}\,Q .$$

As $q\to0$ the factor $\lambda_Nv_m$ tends to $N/\sqrt N$, hence $g_N(0)=\sqrt N\,g(0)$. This agrees with (10), since both $g^2$ and $v$ have grown by $N$.

## Illustration: a model hBN stack

The ion masses are 10.81 amu for boron and 14.007 amu for nitrogen. The other parameters are assumed, so the results belong to the model:

- lattice constant $a$ = 2.5 Å, with $A=\sqrt3a^2/2$
- layer spacing $d$ = 3.3 Å
- Born charge $Z^*$ = 2.7, positive on boron
- polarisability length $r_{eff}$ = 6.5 Å
- $\hbar\omega_{TO}$ = 170 meV

The reduced mass is 6.10 amu and the cell area 5.41 Å². For one layer in vacuum, (6) gives $\hbar v$ = 24.6 meV nm, and (9) gives $g(0)$ = 2.03 eV. For ten layers (13) gives the slope 246 meV nm, and the coupling at $q\to0$ is 6.41 eV.

I now fix $q$ = 0.1 nm⁻¹, so that $qd$ = 0.0330. I solve (14) for $\theta$ and insert $\lambda_N$ in (12). The last column is the linear law (13).

| $N$ | $\lambda_N$ | $\hbar(\omega_{LO}-\omega_{TO})$ in meV | $N\hbar vq$ in meV |
|---|---|---|---|
| 1 | 1 | 2.29 | 2.46 |
| 2 | 1.97 | 4.23 | 4.91 |
| 5 | 4.75 | 8.69 | 12.3 |
| 10 | 9.00 | 13.4 | 24.6 |
| 50 | 31.2 | 23.7 | 123 |
| 200 | 53.4 | 27.2 | 491 |

The bulk formula (16) gives $\epsilon_\infty$ = 4.94 and a splitting of 27.8 meV. At 50 layers the linear law already exceeds this bulk value, while the full result stays below it. At 200 layers the full splitting has reached a fraction 0.975 of the bulk one.